**Liner amplification of line-width roughness**

A non-conducting conformal liner of thickness t turns a trench of width W into metal of width w = W − 2t, so relative width roughness grows by W/(W − 2t). For W = 16 nm and t = 3 nm the factor is 1.6, and at constant resistivity a neck narrower by s = 1 nm costs s/(w − s) = 11.1 % in resistance, against 6.7 % without a liner. The program asserts the amplification for walls displaced along their normal, and the roughness period below which wide spots are partly filled. It compares the averaged resistance of a wavy line with two-dimensional finite-element current flow, including liners that conduct. A random width profile tests the variance law, and sampled electron paths test the formula for diffuse sidewall scattering. For a sinusoidal width variation of long period at constant resistivity, the output shows an averaged penalty of 0.50 % for a 1 nm amplitude and 1.0 % for a 1 nm rms deviation; shorter periods cost more. With rough values for aluminium, diffuse sidewalls raise the neck penalty to 16.5 %; grain-boundary scattering is not computed.

## Verification by program

```python
# Result under test: a non-conducting conformal liner of thickness t turns a
# trench of width W into metal of width w = W - 2t. A width deviation s is
# unchanged, so relative roughness grows by W/(W - 2t). At constant
# resistivity a neck costs s/(w - s) in resistance; small zero-mean roughness
# of long period and rms sigma costs about (sigma/w)^2.
# Lengths are in nm, resistivities in microohm cm. Material data are rough.
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

trench, liner, deviation = 16.0, 3.0, 1.0
depth = 32.0
metal = trench - 2 * liner
height = depth - liner
edge_amplitude = deviation / 2
rho_bulk, rho_liner = 2.7, 200.0     # rough: aluminium, titanium nitride
mfp = 19.0                          # rough: aluminium near room temperature
temp_coefficient, heating = 0.004, 80.0   # rough, per K; K
period = 100.0
amplification = trench / metal
phase = 2 * np.pi * (np.arange(4000) + 0.5) / 4000


def trench_edge(x, wavelength):
    return trench / 2 + edge_amplitude * np.cos(2 * np.pi * x / wavelength)


def metal_edge(x, wavelength):
    """Edge of the metal: trench wall displaced by the liner along its normal."""
    s = np.linspace(-5, wavelength / 2 + 5, 40001)
    k = 2 * np.pi / wavelength
    slope = -edge_amplitude * k * np.sin(k * s)
    norm = np.sqrt(1 + slope**2)
    return np.interp(x, s + liner * slope / norm,
                     trench_edge(s, wavelength) - liner / norm)


def metal_edge_by_distance(x, wavelength):
    """Highest point at x whose distance to every wall point is >= liner."""
    s = x + np.linspace(-10, 10, 40001)
    wall = trench_edge(s, wavelength)
    return brentq(lambda y: np.min(np.hypot(s - x, wall - y)) - liner, 2, 7)


def channel_resistance(x, edges, conductivities, rows=12):
    """Two-dimensional current flow in a symmetric channel, finite elements.
    Returns resistance times height for unit metal resistivity."""
    lower, levels, row_sigma = np.zeros_like(x), [np.zeros_like(x)], []
    for upper, sigma in zip(edges, conductivities):
        for j in range(1, rows + 1):
            levels.append(lower + (upper - lower) * j / rows)
            row_sigma.append(sigma)
        lower = upper
    y_nodes = np.array(levels).T
    x_nodes = np.repeat(x[:, None], y_nodes.shape[1], axis=1)
    ids = np.arange(y_nodes.size).reshape(y_nodes.shape)
    a, b = ids[:-1, :-1].ravel(), ids[1:, :-1].ravel()
    c, d = ids[1:, 1:].ravel(), ids[:-1, 1:].ravel()
    tri = np.vstack([np.column_stack([a, b, c]), np.column_stack([a, c, d])])
    sigma = np.tile(np.tile(row_sigma, len(x) - 1), 2)
    px, py = x_nodes.ravel()[tri], y_nodes.ravel()[tri]
    gy = np.roll(py, -1, axis=1) - np.roll(py, -2, axis=1)
    gx = np.roll(px, -2, axis=1) - np.roll(px, -1, axis=1)
    twice_area = np.sum(px * gy, axis=1)
    local = gy[:, :, None] * gy[:, None, :] + gx[:, :, None] * gx[:, None, :]
    local *= (sigma / (2 * twice_area))[:, None, None]
    i = np.repeat(tri, 3, axis=1).ravel()
    j = np.tile(tri, (1, 3)).ravel()
    stiffness = coo_matrix((local.ravel(), (i, j)),
                           shape=(ids.size, ids.size)).tocsr()
    potential = np.zeros(ids.size)
    potential[ids[-1]] = 1.0
    free = ids[1:-1].ravel()
    load = -(stiffness @ potential)[free]
    potential[free] = spsolve(stiffness[free][:, free].tocsc(), load)
    return 1 / (2 * potential @ (stiffness @ potential))


def film_resistivity(width, path):
    """Resistivity over bulk value with two fully diffuse sidewalls."""
    integral = quad(lambda u: u * (1 - u*u) * (1 - np.exp(-width/(path*u))),
                    0, 1)[0]
    return 1 / (1 - 1.5 * path / width * integral)


rng = np.random.default_rng(7)
n_paths = 1000000
u_x = rng.uniform(-1, 1, n_paths)
azimuth = rng.uniform(0, 2 * np.pi, n_paths)
u_y = np.sqrt(1 - u_x**2) * np.abs(np.cos(azimuth))
u_z = np.sqrt(1 - u_x**2) * np.abs(np.sin(azimuth))
start_y, start_z = rng.random(n_paths), rng.random(n_paths)


def sampled_resistivity(width, wire_height, path):
    """Same ratio from sampled straight flights, all four walls diffuse."""
    flight = np.minimum(width * start_y / np.maximum(u_y, 1e-12),
                        wire_height * start_z / np.maximum(u_z, 1e-12))
    return 1 / np.mean(3 * u_x**2 * (1 - np.exp(-flight / path)))


# Geometry of the normal offset: relative roughness and surviving deviation
x = np.linspace(0, period / 2, 401)
wall, edge = trench_edge(x, period), metal_edge(x, period)


def relative_spread(profile):
    mean = trapezoid(profile, x) / (x[-1] - x[0])
    variance = trapezoid((profile - mean)**2, x) / (x[-1] - x[0])
    return np.sqrt(variance) / mean


measured_amplification = relative_spread(edge) / relative_spread(wall)
assert abs(measured_amplification - amplification) < 1e-3
for position in (0.0, 20.0, 50.0):
    assert abs(metal_edge_by_distance(position, period)
               - metal_edge(position, period)) < 1e-5

critical_period = 2 * np.pi * np.sqrt(edge_amplitude * liner)
full_crest = trench / 2 + edge_amplitude - liner
assert abs(metal_edge_by_distance(0, 1.1 * critical_period) - full_crest) < 1e-5
assert metal_edge_by_distance(0, 0.9 * critical_period) < full_crest - 1e-3
short_period = 5.0
short_crest = 2 * metal_edge_by_distance(0, short_period)
short_neck = 2 * metal_edge_by_distance(short_period / 2, short_period)
assert abs(short_neck - (metal - deviation)) < 1e-5

# Resistance of a neck and of zero-mean roughness
neck_lined = deviation / (metal - deviation)
neck_bare = deviation / (trench - deviation)
wide_lined = metal / (metal + deviation) - 1


def wave_penalty(width, amplitude):
    return 1 / np.sqrt(1 - (amplitude / width)**2) - 1


def slice_penalty(width, amplitude):
    return np.mean(width / (width + amplitude * np.cos(phase))) - 1


for width in (metal, trench):
    assert abs(wave_penalty(width, deviation)
               - slice_penalty(width, deviation)) < 1e-10
wave_lined = wave_penalty(metal, deviation)
wave_bare = wave_penalty(trench, deviation)
rms_lined = wave_penalty(metal, np.sqrt(2) * deviation)
rms_bare = wave_penalty(trench, np.sqrt(2) * deviation)

profile = sum(rng.normal() * np.cos(m * phase + rng.uniform(0, 2 * np.pi))
              for m in range(1, 13))
profile -= profile.mean()
profile *= 0.1 / profile.std()
random_lined = np.mean(metal / (metal + profile)) - 1
random_bare = np.mean(trench / (trench + profile)) - 1
assert abs(random_lined / (0.1 / metal)**2 - 1) < 0.03
assert abs(random_bare / (0.1 / trench)**2 - 1) < 0.03

# Two-dimensional current flow: neck, wavy line, slope correction
straight = (period / 2) / metal
flow_penalty = channel_resistance(x, [edge], [1.0]) / straight - 1
edge_slope = np.gradient(edge, x, edge_order=2)
slope_formula = trapezoid((1 + edge_slope**2 / 3) / (2 * edge), x) / straight - 1
assert abs(flow_penalty - slope_formula) < 2e-5
neck_edge = np.full_like(x, (metal - deviation) / 2)
flow_neck = channel_resistance(x, [neck_edge], [1.0]) / straight - 1
assert abs(flow_neck - neck_lined) < 1e-8

# Amplification needs a liner that conducts less well than the metal
long_period = 400.0
x_long = np.linspace(0, long_period / 2, 401)
edges_long = [metal_edge(x_long, long_period), trench_edge(x_long, long_period)]
liner_flow = {}
for ratio in (0.2, 1.0):
    effective = metal + 2 * liner * ratio
    resistance = channel_resistance(x_long, edges_long, [1.0, ratio])
    liner_flow[ratio] = resistance * effective / (long_period / 2) - 1
    assert abs(liner_flow[ratio] - wave_penalty(effective, deviation)) < 5e-5

# Effects left out of the constant-resistivity model
film_metal = film_resistivity(metal, mfp)
film_neck = film_resistivity(metal - deviation, mfp)
for width in (metal - deviation, metal, trench):
    sampled = sampled_resistivity(width, 1e9, mfp)
    assert abs(film_resistivity(width, mfp) / sampled - 1) < 0.006


def scattering_neck(width, resistivity):
    narrow = width - deviation
    return width / narrow * resistivity(narrow) / resistivity(width) - 1


neck_film = scattering_neck(metal, lambda w: film_resistivity(w, mfp))
neck_film_bare = scattering_neck(trench, lambda w: film_resistivity(w, mfp))
neck_wire = scattering_neck(metal, lambda w: sampled_resistivity(w, height, mfp))
hot_path = mfp / (1 + temp_coefficient * heating)
neck_hot = scattering_neck(metal, lambda w: film_resistivity(w, hot_path))
neck_ceiling = (metal / (metal - deviation))**2 - 1
for value in (neck_film, neck_wire, neck_hot):
    assert neck_lined < value < neck_ceiling
widths = metal + deviation * np.cos(phase[::20])
wave_film = np.mean([film_resistivity(w, mfp) / w for w in widths]) \
    * metal / film_metal - 1

rho_film = rho_bulk * film_metal


def section_conductance(outer_width):
    metal_area = (outer_width - 2 * liner) * height
    liner_area = outer_width * depth - metal_area
    return metal_area / rho_film, liner_area / rho_liner


metal_part, liner_part = section_conductance(trench)
liner_share = liner_part / (metal_part + liner_part)
neck_conducting = (metal_part + liner_part) \
    / sum(section_conductance(trench - deviation)) - 1
assert neck_bare < neck_conducting < neck_lined


def ohm_per_um(resistivity, width):
    return resistivity * 1e4 / (width * height)


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def percent(label, value, digits=2):
    show(label, 100 * value, digits, "%")


show("Trench width", trench, 1, "nm")
show("Trench depth", depth, 1, "nm")
show("Liner thickness", liner, 1, "nm")
show("Width deviation", deviation, 1, "nm")
show("Metal width", metal, 1, "nm")
show("Metal height", height, 1, "nm")
percent("Relative deviation, trench", deviation / trench)
percent("Relative deviation, metal", deviation / metal)
show("Amplification, formula", amplification, 4, "")
show("Amplification, offset walls", measured_amplification, 4, "")
show("Amplification squared", amplification**2, 3, "")
percent("Neck penalty, lined", neck_lined)
percent("Neck penalty, no liner", neck_bare)
percent("Resistance change at wide spot, lined", wide_lined)
percent("Wave penalty, 1 nm amplitude, lined", wave_lined, 3)
percent("Wave penalty, 1 nm amplitude, no liner", wave_bare, 3)
percent("Wave penalty, 1 nm rms, lined", rms_lined, 3)
percent("Wave penalty, 1 nm rms, no liner", rms_bare, 3)
percent("Variance estimate, 1 nm rms, lined", (deviation / metal)**2, 3)
show("Roughness period in flow test", period, 0, "nm")
percent("Wave penalty from 2D flow, lined", flow_penalty, 3)
percent("Wave penalty with slope formula", slope_formula, 3)
percent("2D wave penalty, liner conductivity ratio 0.2", liner_flow[0.2], 3)
percent("2D wave penalty, liner conductivity ratio 1", liner_flow[1.0], 3)
show("Shortest period with full crests", critical_period, 2, "nm")
show("Metal crest width at 5 nm period", short_crest, 2, "nm")
show("Metal neck width at 5 nm period", short_neck, 2, "nm")
show("Al bulk resistivity (rough input)", rho_bulk, 1, "microohm cm")
show("Al mean free path (rough input)", mfp, 0, "nm")
show("TiN liner resistivity (rough input)", rho_liner, 0, "microohm cm")
show("Line resistance, bulk resistivity", ohm_per_um(rho_bulk, metal), 1, "ohm/um")
show("Neck resistance, bulk resistivity",
     ohm_per_um(rho_bulk, metal - deviation), 1, "ohm/um")
show("Resistivity ratio at 10 nm, diffuse sidewalls", film_metal, 3, "")
show("Resistivity ratio at 9 nm, diffuse sidewalls", film_neck, 3, "")
show("Line resistance, diffuse sidewalls", ohm_per_um(rho_film, metal), 1, "ohm/um")
show("Neck resistance, diffuse sidewalls",
     ohm_per_um(rho_bulk * film_neck, metal - deviation), 1, "ohm/um")
percent("Neck penalty, diffuse sidewalls, lined", neck_film, 1)
percent("Neck penalty, diffuse sidewalls, no liner", neck_film_bare, 1)
percent("Neck penalty, four diffuse walls, lined", neck_wire, 1)
percent("Wave penalty, 1 nm amplitude, diffuse sidewalls", wave_film)
show("Temperature coefficient (rough input)", temp_coefficient, 3, "1/K")
show("Temperature rise", heating, 0, "K")
percent("Neck penalty, diffuse sidewalls, hot", neck_hot, 1)
percent("Neck penalty ceiling, resistivity as 1/w", neck_ceiling, 1)
percent("Current share of TiN liner", liner_share, 1)
percent("Neck penalty with TiN conduction, fixed resistivity", neck_conducting)
print("PASS")
```

Printed output:

```
Trench width: 16.0 nm
Trench depth: 32.0 nm
Liner thickness: 3.0 nm
Width deviation: 1.0 nm
Metal width: 10.0 nm
Metal height: 29.0 nm
Relative deviation, trench: 6.25 %
Relative deviation, metal: 10.00 %
Amplification, formula: 1.6000
Amplification, offset walls: 1.6002
Amplification squared: 2.560
Neck penalty, lined: 11.11 %
Neck penalty, no liner: 6.67 %
Resistance change at wide spot, lined: -9.09 %
Wave penalty, 1 nm amplitude, lined: 0.504 %
Wave penalty, 1 nm amplitude, no liner: 0.196 %
Wave penalty, 1 nm rms, lined: 1.015 %
Wave penalty, 1 nm rms, no liner: 0.393 %
Variance estimate, 1 nm rms, lined: 1.000 %
Roughness period in flow test: 100 nm
Wave penalty from 2D flow, lined: 0.535 %
Wave penalty with slope formula: 0.535 %
2D wave penalty, liner conductivity ratio 0.2: 0.403 %
2D wave penalty, liner conductivity ratio 1: 0.197 %
Shortest period with full crests: 7.70 nm
Metal crest width at 5 nm period: 10.49 nm
Metal neck width at 5 nm period: 9.00 nm
Al bulk resistivity (rough input): 2.7 microohm cm
Al mean free path (rough input): 19 nm
TiN liner resistivity (rough input): 200 microohm cm
Line resistance, bulk resistivity: 93.1 ohm/um
Neck resistance, bulk resistivity: 103.4 ohm/um
Resistivity ratio at 10 nm, diffuse sidewalls: 1.873
Resistivity ratio at 9 nm, diffuse sidewalls: 1.964
Line resistance, diffuse sidewalls: 174.3 ohm/um
Neck resistance, diffuse sidewalls: 203.2 ohm/um
Neck penalty, diffuse sidewalls, lined: 16.5 %
Neck penalty, diffuse sidewalls, no liner: 9.2 %
Neck penalty, four diffuse walls, lined: 16.0 %
Wave penalty, 1 nm amplitude, diffuse sidewalls: 0.93 %
Temperature coefficient (rough input): 0.004 1/K
Temperature rise: 80 K
Neck penalty, diffuse sidewalls, hot: 15.9 %
Neck penalty ceiling, resistivity as 1/w: 23.5 %
Current share of TiN liner: 1.9 %
Neck penalty with TiN conduction, fixed resistivity: 10.91 %
PASS
```
